# Does a frozen core leave the contact hyperfine field intact?

Take the free ion Mn²⁺ in its ⁶S state, with five 3d electrons of parallel spin outside an argon core, and ask a frozen-core calculation for the spin density at the nucleus, $m(0)=n_\uparrow(0)-n_\downarrow(0)$. Write each orbital as $u(r)Y_{lm}(\Omega)/r$. Near a point nucleus the nonrelativistic radial function behaves as $u\propto r^{l+1}$, so the orbital goes as $r^l$, and a d orbital vanishes at $r=0$. The frozen argon core has the same orbitals for both spins and cancels in the difference. Nothing else is present, so $m(0)=0$ exactly, for any exchange-correlation functional and any basis that keeps the orbitals of pure angular momentum. When all 23 electrons are allowed to relax, $m(0)$ is $-6.7$ Å⁻³ in the local spin-density approximation (LSDA) and $-10.3$ Å⁻³ in unrestricted Hartree–Fock (UHF), which corresponds to magnetic fields of $-52$ T and $-80$ T at the nucleus. In this ion the whole contact field comes from electrons that the frozen-core calculation holds fixed.

## The belief and its grounds

The belief is that the projector augmented-wave (PAW) method, because it restores the all-electron form of the orbitals near the nucleus, yields the complete contact field even with a frozen core. It has three supports. A pseudopotential calculation has no nodes or cusp near the nucleus, while PAW rebuilds both, so the obvious defect is removed. Core shells are closed, with equal numbers of up and down electrons and zero net spin. And freezing the core costs very little energy; in the atoms below the cost is between 0.003 and 0.04 eV.

Each statement is true. The inference fails because a closed shell with zero integrated spin can still have a nonzero spin density at one point, and because an energy error of second order in an orbital change is compatible with a contact error of first order.

## The field at the nucleus

The treatment is nonrelativistic, with a point nucleus, collinear spins and $M_S=S$. The species are N (⁴S), Mn and Mn²⁺ (both ⁶S). Their open shells are half filled, with every $m$ value occupied once, and $\sum_m|Y_{lm}|^2=(2l+1)/4\pi$ makes both spin densities spherical, so $m(\mathbf r)=m(r)$.

Each electron carries a moment of size $g\mu_B/2$, with $g=|g_e|$. Let $\mathbf e$ be the unit vector along the total magnetic moment of the atom, which is opposite to the majority spin. In SI units, for this step only, the magnetization is $\mathbf M=\tfrac12 g\mu_B\,m(r)\,\mathbf e$. Its current density follows from $\nabla\times(f\mathbf e)=\nabla f\times\mathbf e$:

$$\mathbf J=\nabla\times\mathbf M=\tfrac12 g\mu_B\,m'(r)\,\hat{\mathbf r}\times\mathbf e .$$

The Biot–Savart law at the origin uses the vector from source to field point, $-\mathbf r$:

$$\mathbf B(0)=\frac{\mu_0}{4\pi}\int\frac{\mathbf J\times(-\hat{\mathbf r})}{r^2}\,r^2\,dr\,d\Omega .$$

The identity $(\mathbf a\times\mathbf b)\times\mathbf c=\mathbf b(\mathbf a\cdot\mathbf c)-\mathbf a(\mathbf b\cdot\mathbf c)$ gives $(\hat{\mathbf r}\times\mathbf e)\times\hat{\mathbf r}=\mathbf e-\hat{\mathbf r}\cos\theta$. Its component along $\mathbf e$ is $\sin^2\theta$, and the transverse components vanish on integration over the azimuth. With $\int\sin^2\theta\,d\Omega=2\pi\cdot\tfrac43$ and $\int_0^\infty m'\,dr=-m(0)$,

$$B_c=\mathbf e\cdot\mathbf B(0)=-\frac{\mu_0}{4\pi}\cdot\frac{g\mu_B}{2}\cdot\frac{8\pi}{3}\cdot\bigl(-m(0)\bigr)=\frac{\mu_0}{3}\,g\mu_B\,m(0).$$

The constant is 7.7784 T Å³, and $B_c$ is positive along the atomic moment. A spherical magnetization acts on the nucleus only through its value at the centre. An s orbital has $\psi(0)=u'(0)Y_{00}=u'(0)/\sqrt{4\pi}$, so

$$m(0)=\frac1{4\pi}\sum_{s\ \text{shells}}\left[u_\uparrow'(0)^2-u_\downarrow'(0)^2\right].$$

For hydrogen $m(0)=1/\pi$ in atomic units, which is 2.1481 Å⁻³, and $B_c=2.1481\times7.7784=16.71$ T. Atomic units are used in the algebra from here on.

## What PAW reconstructs

PAW writes each valence orbital in terms of a smooth orbital $\tilde\psi$, all-electron partial waves $\chi_i$, smooth partial waves $\tilde\chi_i$ that equal $\chi_i$ outside a sphere of radius $r_c$, and projectors $p_i$ with $\langle p_i|\tilde\chi_j\rangle=\delta_{ij}$:

$$\psi=\tilde\psi+\sum_i(\chi_i-\tilde\chi_i)\langle p_i|\tilde\psi\rangle .$$

The density of spin $\sigma$ is $n_\sigma=\sum_v|\psi_{v\sigma}|^2+\tfrac12 n_{\rm core}$, with $n_{\rm core}$ taken from a spin-unpolarized reference. The last term drops out of $m$. If the expansion $\tilde\psi=\sum_i\tilde\chi_i\langle p_i|\tilde\psi\rangle$ holds inside the sphere, the first term and the $\tilde\chi_i$ terms cancel there and $\psi=\sum_i c_i\chi_i$ with $c_i=\langle p_i|\tilde\psi\rangle$. The valence orbital near the nucleus is a combination of all-electron partial waves, so the question is what space these span.

Let $w$ be the radial function of an s partial wave, a regular solution at energy $\varepsilon$ in a local reference potential $V$, and $u_c$ a core s state of the same potential:

$$-\tfrac12 w''+Vw=\varepsilon w,\qquad -\tfrac12 u_c''+Vu_c=\varepsilon_c u_c .$$

Multiply the first by $u_c$, the second by $w$, and subtract. The potential cancels, and $u_cw''-wu_c''=(u_cw'-wu_c')'$, so

$$-\tfrac12\,(u_cw'-wu_c')'=(\varepsilon-\varepsilon_c)\,u_cw .$$

Both functions vanish at $r=0$, so integration to $r_c$ gives

$$\int_0^{r_c}w\,u_c\,dr=-\frac{\left[u_cw'-wu_c'\right]_{r_c}}{2(\varepsilon-\varepsilon_c)} .$$

The overlap inside the sphere is fixed by the core tail at $r_c$. Where $|V|\ll|\varepsilon_c|$ the tail falls as $e^{-\kappa r}$ with $\kappa=\sqrt{-2\varepsilon_c}$, and the overlap follows it up to a prefactor that varies slowly with $r_c$. For Mn in the spin-averaged LSDA potential described below, the 3s level lies at $-82.71$ eV, which gives $\kappa=4.659$ Å⁻¹. The 4s wave at $-5.07$ eV, normalized in the sphere, has an overlap with 3s of size 0.0545, 0.0072 and 0.0005 at $r_c=1.156$, 1.511 and 1.973 Å. The first ratio, $0.00716/0.0545=0.13$, is to be set beside $e^{-4.659\times0.355}=0.19$; the pure exponential gives the scale and not the exact factor. The overlap with 2s, at $-729.87$ eV, is about $10^{-6}$ at the smallest radius. A few partial waves at valence energies are therefore orthogonal to deep core states for practical purposes, and orthogonal to Mn 3s to about five per cent at 1.16 Å.

The limit of many partial waves needs care. The regular solution, normalized by its slope at the origin, is analytic in $\varepsilon$, so a function orthogonal to $w_\varepsilon$ in the sphere for all $\varepsilon$ in an interval is orthogonal to it for every $\varepsilon$, including the eigenvalues of the sphere problem whose eigenfunctions are complete, and must vanish. An unrestricted set could thus rebuild a core state through large cancelling coefficients and occupy it twice. A meaningful complete set has to be kept orthogonal to the core. This defines ideal frozen-core PAW: an all-electron self-consistent calculation in which the core orbitals are fixed and equal for both spins, and the valence orbitals are varied freely in their orthogonal complement. A real data set adds errors from core leakage and from a finite number of partial waves. These are left aside, so what follows concerns the error that remains when the reconstruction is perfect.

## The exchange field seen by s orbitals

Let $F_\uparrow$ and $F_\downarrow$ be the converged one-electron operators of the fully relaxed atom, and define

$$\bar F=\tfrac12(F_\uparrow+F_\downarrow),\qquad \Delta=F_\uparrow-F_\downarrow,\qquad F_\sigma=\bar F+\tfrac{\sigma}{2}\Delta,\quad\sigma=\pm1 .$$

Kinetic, nuclear and Hartree terms are common to both spins, so $\Delta$ is pure exchange-correlation. In LSDA it is the local function $v_{xc}^\uparrow-v_{xc}^\downarrow$. In UHF it is $-(K_\uparrow-K_\downarrow)$, and its action on an s function $uY_{00}/r$ can be written out. Insert $r_{12}^{-1}=\sum_{kq}\frac{4\pi}{2k+1}\frac{r_<^k}{r_>^{k+1}}Y^*_{kq}(\Omega)Y_{kq}(\Omega')$ into the exchange with a shell $b$ of angular momentum $l$ in which every $m$ is occupied. Since $Y_{00}$ is constant, the integral over $\Omega'$ of $Y^*_{lm}Y_{kq}$ selects $k=l$, $q=m$. The remaining angular factor is $\frac{4\pi}{2l+1}\sum_m|Y_{lm}(\Omega)|^2\,Y_{00}=Y_{00}$. Hence

$$(K_\sigma u)(r)=\sum_b u_{b\sigma}(r)\int_0^\infty\frac{r_<^{\,l_b}}{r_>^{\,l_b+1}}\,u_{b\sigma}(r')\,u(r')\,dr' .$$

The open shell appears in $K_\uparrow$ and has no partner in $K_\downarrow$. In Mn²⁺ an up-spin s electron therefore feels an extra attraction, the $l_b=2$ term, located where the 3d function is large, and a down-spin one does not. The two s functions of a closed shell differ in shape while each stays normalized to one.

## The term that freezing removes

Both $\bar F$ and $\Delta$ are spherical and real symmetric, so only s states matter. Let $\bar F\phi_n=\varepsilon_n\phi_n$, $\Delta_{in}=\langle\phi_i|\Delta|\phi_n\rangle=\Delta_{ni}$, and scale $\Delta$ by $\lambda$. At $\lambda=1$ the eigenfunctions of $\bar F+\sigma\lambda\Delta/2$ are the converged orbitals, because $\Delta$ already contains all self-consistent effects. First-order perturbation theory, valid when $|\Delta_{in}|\ll|\varepsilon_i-\varepsilon_n|$, gives

$$\psi_{i\sigma}=\phi_i+\frac{\sigma\lambda}{2}\sum_{n\ne i}\phi_n\frac{\Delta_{in}}{\varepsilon_i-\varepsilon_n}+O(\lambda^2).$$

Squaring at the nucleus doubles the cross term:

$$\psi_{i\sigma}(0)^2=\phi_i(0)^2+\sigma\lambda\sum_{n\ne i}\frac{\phi_i(0)\phi_n(0)\Delta_{in}}{\varepsilon_i-\varepsilon_n}+O(\lambda^2).$$

Subtracting $\sigma=-1$ from $\sigma=+1$ doubles it again, so the contribution of shell $i$ is

$$m_i=\lambda\sum_{n\ne i}T_{in}+O(\lambda^3),\qquad T_{in}=\frac{2\,\phi_i(0)\phi_n(0)\,\Delta_{in}}{\varepsilon_i-\varepsilon_n}.$$

The remainder is of third order because the down-spin density is the up-spin density with $\lambda\to-\lambda$, so that all even orders cancel in the difference. Then $m_i(\lambda)/\lambda$ departs from its first-order value as $\lambda^2$. Direct diagonalization at $\lambda=0.2$ and $0.4$ gives, for the outermost s shell, a ratio of departures between 3.99 and 4.01 in the six combinations of species and method.

Label core s states $c$, occupied valence s states $v$ and unoccupied states $a$, the last including the continuum. The numerator of $T_{in}$ is symmetric and the denominator antisymmetric, so $T_{in}=-T_{ni}$. In the sum over all occupied shells every occupied pair appears twice with opposite signs:

$$m_{\rm AE}\simeq\sum_{i\,\rm occ}\sum_{n\ne i}T_{in}=\sum_{c,a}T_{ca}+\sum_{v,a}T_{va}.$$

The cancellation reflects an exact fact: mixing occupied orbitals of one spin among themselves is a unitary rotation, which leaves the density of that spin unchanged.

Now freeze the core, taking the lowest eigenstates of $\bar F$ as core orbitals. With this choice the core has the charge environment of the actual atom and lacks only its polarization. In the basis $\phi_n$, restriction to the orthogonal complement deletes the core rows and columns of $F_\sigma$. The same perturbation formula applies with $n$ running over non-core states, the valence–valence terms cancel in pairs as before, and

$$m_{\rm FC}\simeq\sum_{v,a}T_{va},\qquad m_{\rm AE}-m_{\rm FC}\simeq\sum_{c,a}T_{ca}.$$

The missing term is the response of the core into unoccupied space. No choice of partial waves supplies it, because it is a change of orbitals that are not varied. Two corrections attach to the last relation. One is the third-order remainder. The other is feedback: in the self-consistent frozen-core atom the spin density of the core is absent from $\Delta$ itself, which alters the valence response. The feedback is not of higher order in the open-shell spin; its size has to be found by calculation. For Mn²⁺ with the argon core there is no $v$, and the missing term is everything.

## The sign

For a nodeless s state in a local exchange field the sign can be derived. Put $W=\Delta/2$, $\varepsilon^{(1)}=\int Wu_0^2\,dr$, and write the first-order change of the up-spin radial function as $f(r)u_0(r)$. The first-order equation is $(\bar F-\varepsilon_0)(fu_0)=-(W-\varepsilon^{(1)})u_0$. On the left the terms proportional to $f$ vanish because $u_0$ solves the unperturbed equation, leaving $-\tfrac12(f''u_0+2f'u_0')=-(u_0^2f')'/(2u_0)$. Multiplying by $-2u_0$ and integrating from the origin, where $u_0^2f'=0$,

$$u_0^2f'(r)=2\int_0^r\bigl(W-\varepsilon^{(1)}\bigr)u_0^2\,dr' .$$

Suppose $W$ decreases outward over the range of $u_0$, as it does for a state lying inside an attractive shell. The integrand is then positive first and negative later, and its full integral is zero by the definition of $\varepsilon^{(1)}$, so the partial integral is never negative and $f$ increases. Normalization requires $\int fu_0^2\,dr=0$, so an increasing $f$ must start negative. The up density at the nucleus changes by $2f(0)\phi(0)^2$ and the down density by the opposite amount, so $m_i=4f(0)\phi(0)^2<0$. Majority spin is drawn outward and leaves an excess of minority spin at the nucleus. If $W$ increases over the range of the state, every sign reverses.

The argument concerns the full shell value $m_i$, including mixing with occupied states, and it breaks down at nodes, where $f$ can be singular, and for nonlocal exchange. Its extension to 2s of Mn as an inner shell, and to 2s of N and 4s of Mn as outer shells drawn inward, is a conjecture that the computed signs below agree with. It makes no prediction for a shell such as Mn 3s, which overlaps the open shell.

## Numbers for nitrogen and manganese

The radial equations were solved self-consistently by the Galerkin method in B-splines of degree 7 on 50 exponentially growing intervals in a box of 21.17 Å, with Slater exchange and VWN correlation for LSDA, and with the full nonlocal exchange for UHF. Frozen-core runs used the complement of the $\bar F$ core in every angular momentum. The sums over $a$ run over all spline eigenstates of $\bar F$. Three decimals are kept so that the cancellations can be followed within each model; LSDA and UHF themselves differ in the first or second figure in most entries.

Neutral Mn in UHF with the argon core shows the reversal. The first-order terms into unoccupied states are, in Å⁻³, $+0.286$ (1s), $-8.919$ (2s), $-0.937$ (3s) and $+8.000$ (4s). The valence term predicts $m_{\rm FC}\simeq+8.000$, and the self-consistent frozen-core value is $+8.081$. The core terms add to $0.286-8.919-0.937=-9.570$. The relaxed atom has $m_{\rm AE}=-1.607$, so the missing term is $-1.607-8.081=-9.688$, from which the first-order sum differs by $0.118$, or 1.2 % of the missing term. The fields are

$$B_{\rm FC}=8.081\times7.7784=+62.9\ \text{T},\qquad B_{\rm AE}=-1.607\times7.7784=-12.5\ \text{T}.$$

The frozen-core field has the wrong sign and five times the magnitude, relative to the all-electron result of the same method. The spin densities for all cases, in Å⁻³, are these.

| case | $m_{\rm FC}$ | missing | $\sum T_{ca}$ | $m_{\rm AE}$ |
|---|---|---|---|---|
| N [He] LSDA | +3.085 | −3.197 | −3.192 | −0.113 |
| N [He] UHF | +4.454 | −3.189 | −3.145 | +1.265 |
| Mn [Ar] LSDA | +7.737 | −7.196 | −7.144 | +0.540 |
| Mn [Ar] UHF | +8.081 | −9.688 | −9.570 | −1.607 |
| Mn [Ne] LSDA | +8.668 | −8.128 | −8.121 | +0.540 |
| Mn [Ne] UHF | +7.156 | −8.763 | −8.633 | −1.607 |
| Mn²⁺ [Ar] LSDA | 0 | −6.742 | −6.742 | −6.742 |
| Mn²⁺ [Ar] UHF | 0 | −10.273 | −10.275 | −10.273 |

Feedback and third order together stay within 1.5 % of the missing term. In every neutral case the missing term is negative and larger in size than the net value. The sign reverses when it also exceeds $m_{\rm FC}$ in size. The ratio is $3.197/3.085=1.04$ for N in LSDA and $9.688/8.081=1.20$ for Mn [Ar] in UHF, which reverse, and $3.189/4.454=0.72$ for N in UHF and $7.196/7.737=0.93$ for Mn [Ar] in LSDA, which do not. Reversal is thus possible and not general, and for each atom the two methods disagree about it. The net values are small differences: $-0.113$ for N in LSDA is under 4 % of either term. Where the sign survives the error is still large, $+60.2$ T against $+4.2$ T for Mn in LSDA and $+34.6$ T against $+9.8$ T for N in UHF. As a rough guide, measured hyperfine constants correspond to about $+5$ T for N and about $-17$ T for Mn. Relaxing the core brings every case closer to these values, but the relaxed UHF fields still miss them by about 5 T and the relaxed LSDA fields have the wrong sign for both atoms, so the LSDA reversal for N is a reversal relative to that method only. Relativity is absent here, and correlation is absent in UHF and approximate in LSDA; relaxing the core does not by itself make a mean-field result accurate.

The choice of reference core matters little. With core orbitals from the spin-unpolarized LSDA atom, in which the open shell is half occupied in each spin, $m_{\rm FC}$ is $+3.086$ for N and $+7.660$ for Mn [Ar], the latter 1 % below the tabulated value.

Moving 3s and 3p of Mn into the valence does not cure the error. It recovers about the 3s term into unoccupied states, and that term is small and of method-dependent sign. In UHF $m_{\rm FC}$ changes by $7.156-8.081=-0.925$, beside a 3s term of $-0.937$; in LSDA by $8.668-7.737=+0.931$, beside $+0.977$, which moves the result away from the all-electron value. The dominant missing term belongs to 2s, $-8.066$ in LSDA and $-8.919$ in UHF. The 1s term also changes sign between the methods, $-0.055$ against $+0.286$, although the full 1s shell values, $-0.350$ and $-0.215$, are both negative.

## Canonical core shells are a different quantity

An all-electron atom yields shell values $m_i$ from its canonical orbitals, and adding the core shells to a frozen-core result looks like a repair. Summing $m_i$ over the core alone cancels the core–core pairs and leaves

$$\sum_c m_c\simeq\sum_{c,a}T_{ca}+\sum_{c,v}T_{cv}.$$

In the relaxed atom the last sum is cancelled by $\sum T_{vc}$ in the valence shells. The frozen-core valence, confined to the complement, has no such term, so

$$m_{\rm FC}+\sum_cm_c-m_{\rm AE}\simeq\sum_{c,v}T_{cv}.$$

For N in UHF the canonical 1s value is $-5.015$, and the first-order parts give $-3.145-1.869=-5.014$. The repaired value is $4.454-5.015=-0.561$ against the true $+1.265$, an error of $-1.826$ beside a mixing term of $-1.869$, and the repair creates a reversal that the method does not have. For Mn [Ne] in UHF it gives $7.156-18.280=-11.124$ against $-1.607$. For Mn [Ar] the mixing has the other sign. In UHF it is $+0.211$, and the repaired value $8.081-9.357=-1.276$ lies $0.331$ above $-1.607$, or 21 % of the net value; the mixing and the remainder of $0.118$ found earlier together give $0.329$. In LSDA it is $+0.743$, larger than the net value, and the repaired value $7.737-6.400=+1.337$ stands against $+0.540$. Mixing with the other occupied s shells accounts for the large positive canonical 3s value of Mn, $+8.923$ in UHF, whose part from unoccupied states is only $-0.937$. By the antisymmetry of $T$, the [Ar] mixing term minus the [Ne] mixing term ($-9.647$) is the sum of the 3s terms with 1s, 2s and 4s, $0.211+9.647=9.858$, beside $8.923+0.937=9.860$. A core correction to ideal frozen-core PAW must exclude mixing with occupied valence states, or apply the compensating change to them.

## Why the energy gives no warning

The frozen-core determinants form a subset of all determinants, so $E_{\rm FC}\ge E_{\rm AE}$ when the relaxed solution is the minimum. At that minimum the energy is stationary, and the cost is quadratic in the orbital change. To leading order the frozen core orbital differs from the relaxed one by amplitudes $\eta_{ca}^\sigma=\sigma\Delta_{ca}/[2(\varepsilon_c-\varepsilon_a)]$. If the two-electron part of the second derivative is neglected, moving weight $\eta^2$ from level $c$ to level $a$ costs $(\varepsilon_a-\varepsilon_c)\eta^2$, and the two spins together give

$$E_{\rm FC}-E_{\rm AE}\approx\sum_{c,a}2(\varepsilon_a-\varepsilon_c)\frac{\Delta_{ca}^2}{4(\varepsilon_a-\varepsilon_c)^2}=\sum_{c,a}\frac{\Delta_{ca}^2}{2(\varepsilon_a-\varepsilon_c)},$$

with core p orbitals now included. The contact term is linear in the same amplitude, $T_{ca}=4\phi_c(0)\phi_a(0)\eta_{ca}^\uparrow$, and is multiplied by the large core amplitude at the nucleus. An unscreened hydrogenic $ns$ orbital has density $Z^3/(\pi n^3)$ there. For N 1s this is $343\times2.148\approx740$ Å⁻³ per spin, so the missing $-3.2$ is a difference of about 0.4 % between the two spin densities. For Mn 2s the estimate is $(15625/8)\times2.148\approx4200$ Å⁻³, and $-8.9$ is about 0.2 % of it. Screening is ignored in both, so only the order of magnitude is meant. The self-consistent energy differences and the fields are these.

| case | $E_{\rm FC}-E_{\rm AE}$ (eV) | $B_{\rm FC}$ (T) | $B_{\rm AE}$ (T) |
|---|---|---|---|
| N [He] LSDA | 0.0029 | +24.0 | −0.9 |
| N [He] UHF | 0.0039 | +34.6 | +9.8 |
| Mn [Ar] LSDA | 0.019 | +60.2 | +4.2 |
| Mn [Ar] UHF | 0.031 | +62.9 | −12.5 |
| Mn [Ne] LSDA | 0.0056 | +67.4 | +4.2 |
| Mn [Ne] UHF | 0.011 | +55.7 | −12.5 |
| Mn²⁺ [Ar] LSDA | 0.019 | 0 | −52.4 |
| Mn²⁺ [Ar] UHF | 0.038 | 0 | −79.9 |

For Mn in LSDA the smaller core lowers the energy error from 0.019 to 0.0056 eV while the field error grows from 56 to 63 T.

## Unpaired s electrons and other limits

The N and Mn cases above have their unpaired electrons in p or d orbitals, so $m(0)$ has no term of zeroth order in $\Delta$ and consists of polarization terms of opposite sign. If an s orbital is occupied in one spin only, it contributes $\phi_v(0)^2$ directly. In the majority spin its mixing with core states is a rotation among occupied orbitals and leaves the density unchanged; in the minority spin it is unoccupied and counts among the states $a$. The core response is then a term of first order in $\Delta_{ca}/(\varepsilon_a-\varepsilon_c)$ beside a zeroth-order term. This does not make it negligible, because, as in $T_{ca}$, the small amplitude is multiplied by the large core amplitude $\phi_c(0)$; its size relative to $\phi_v(0)^2$ was not computed here. Frozen-core PAW captures the zeroth-order term, and hydrogen, with no core, is the limit in which nothing is lost. In a molecule or solid the matter turns on how much unpaired s character the valence states have at the nucleus in question compared with the p or d moment on the same atom, which drives the core response. For nonspherical sites $\Delta$ also couples core s states to higher angular momenta, which carry no density at the nucleus in first order, and a dipolar field appears beside the contact term. For heavy atoms the nonrelativistic point value $m(0)$ must give way to a relativistic average over a small region around the nucleus, where the derivation of $B_c$ above no longer applies as written.
